# Where new oxide forms in the dry oxidation of silicon

A simulation of growing oxide on silicon has to decide, at every time step, where to insert the new material. If it forms at the buried interface, it must lift the oxide above it, and the volume expansion acts as a source of stress next to the crystal. If silicon travels up and oxidizes at the outer surface, new oxide is laid on a free surface, while the old film sinks into the space that the silicon has left. A measured thickness curve may fit either choice.

It is tempting to argue that the surface rises during oxidation, so silicon must have come up to meet the gas. Two model films show why this fails, and why a parabolic growth law does not rescue it.

## Two films with the same growth and opposite mechanisms

Let a flat, dense oxide of thickness $X$ lie between dry oxygen and silicon. Depth $z$ runs from the gas side, $z=0$, to the buried interface, $z=X$. Two neutral species can cross the film: O$_2$ molecules moving inward and silicon atoms moving outward. One O$_2$ and one Si make one SiO$_2$ unit. The film contains $n$ such units per volume. The algebra uses atomic units with $k_B=1$, so that temperature is an energy.

For each species define the permeability $P=DC$, where $D$ is its constant diffusivity and $C$ its dissolved concentration at the boundary that supplies it. For now, let reaction take place at the two boundaries alone, fast enough to remove each species on arrival. The concentration of O$_2$ then falls linearly from its supply value at $z=0$ to zero at $z=X$, and that of silicon falls linearly the other way. The fluxes are

$$j_O=\frac{P_O}{X},\qquad j_{Si}=\frac{P_{Si}}{X}.$$

Each arriving O$_2$ makes one unit at the interface, and each arriving silicon atom makes one at the surface. Both add to the thickness:

$$n\frac{dX}{dt}=\frac{P_O+P_{Si}}{X}.$$

Multiplying by $X$ and integrating from $X_0$ at $t=0$ gives

$$X^2=X_0^2+\frac{2(P_O+P_{Si})t}{n}.$$

Write $P=P_O+P_{Si}$. In film A choose $P_O=0.8P$ and $P_{Si}=0.2P$; in film B exchange the two values. Both start at 500 angstrom and grow for $t=1.5\,nX_0^2/P$. Then $X^2=X_0^2(1+2\times1.5)=4X_0^2$, and both reach 1000 angstrom. Their thicknesses agree at every earlier time too, since the law contains the sum $P$ alone. Yet film A makes 80% of its new oxide at the buried interface, and film B makes 80% at the outer surface.

The rise of the surface is also the same. Suppose that all silicon lost by the crystal ends up in the oxide, and that all expansion goes into height. Growth by $\Delta X$ needs $n\,\Delta X$ silicon atoms per area, wherever the reaction happens. With $n_{Si}$ atoms per volume of crystal, the consumed depth is $\Delta X\,n/n_{Si}$, so

$$\text{surface rise}=\Delta X\left(1-\frac{n}{n_{Si}}\right).$$

The silicon lattice parameter is 5.431 angstrom, with eight atoms in the cubic cell, so $n_{Si}=8/5.431^3=0.0499$ per cubic angstrom. A rough oxide density of 2.2 g/cm$^3$ corresponds to $n=0.0220$ per cubic angstrom. The ratio $n/n_{Si}$ is about 0.44. An oxide of 1000 angstrom grown from bare silicon has consumed about 440 angstrom of crystal, and its surface stands about 560 angstrom above the original one. The rise measures the volume expansion and does not identify the species that moved.

What differs is the motion of the old oxide. Let 100 angstrom of new oxide form. With all reaction at the interface, the old film moves up by $100-44=56$ angstrom relative to the deep crystal. With all reaction at the surface, it moves down by 44 angstrom, and the 100 angstrom laid on top bring the outer surface to the same height of 56 angstrom. A stress calculation that chooses the wrong boundary therefore gives the old film the wrong direction of motion, even if its thickness curve is right.

## The general statement

The two species might also meet and react inside the film. Let $C_O(z)$ and $C_{Si}(z)$ be their concentrations, and write

$$u=D_OC_O,\qquad v=D_{Si}C_{Si}.$$

The drops across the film, each taken along the direction of travel, are

$$\Delta_O=u(0)-u(X),\qquad \Delta_{Si}=v(X)-v(0).$$

**In quasi-steady planar growth, the mean depth at which oxide forms is**

$$\frac{\langle z\rangle}{X}=\frac{\Delta_O}{\Delta_O+\Delta_{Si}},$$

whatever the rate law for reaction inside the film.

Quasi-steady means that the profiles adjust faster than the film grows. Diffusion of a species across the film takes a time of order $X^2/D$, while growth takes a time of order $nX^2/P$ or longer, with $P=P_O+P_{Si}$. The condition is therefore that $P/(nD)$ be small for each of the two species. For the species that leads the growth, this ratio is about $C/n$, so it is enough that this species be dilute. The other species must meet a stricter limit: if $P_{Si}/P_O=0.01$, the silicon concentration must be well below $0.01n$. The same condition makes transport by the slow drift of the oxide negligible: the growth speed is at most of order $P/(nX)$, and carrying a concentration $C$ at this speed gives a flux smaller than $DC/X$ by the factor $P/(nD)$.

## Proof

Let $R(z)\ge0$ be the number of reactions per volume and time inside the film. The inward flux of O$_2$ is $-u'$, and reaction reduces it with depth:

$$\frac{d}{dz}(-u')=-R\quad\Rightarrow\quad u''=R.$$

The outward flux of silicon is $+v'$, because silicon moves toward smaller $z$. Reaction reduces this flux along its path, so it is larger at greater depth:

$$\frac{d}{dz}(v')=R\quad\Rightarrow\quad v''=R.$$

Subtracting the equations gives $(u-v)''=0$. Thus $u-v$ is linear, with slope

$$u'-v'=\frac{[u(X)-v(X)]-[u(0)-v(0)]}{X}=-\frac{\Delta_O+\Delta_{Si}}{X}.$$

The total reaction rate per area, $J$, has three parts: O$_2$ that reaches the interface, reaction inside the film, and silicon that reaches the surface. Hence

$$J=-u'(X)+\int_0^X R\,dz+v'(0).$$

Since $R=u''$, the integral is $u'(X)-u'(0)$. The terms at $X$ cancel, leaving

$$J=v'(0)-u'(0)=\frac{\Delta_O+\Delta_{Si}}{X}.$$

Now weight every reaction by its depth. Reaction at the interface has weight $X$, and reaction at the surface has weight zero:

$$J\langle z\rangle=-Xu'(X)+\int_0^X zR\,dz.$$

Integration by parts gives

$$\int_0^X zu''\,dz=Xu'(X)-\int_0^Xu'\,dz=Xu'(X)+\Delta_O.$$

The terms $\mp Xu'(X)$ cancel, so $J\langle z\rangle=\Delta_O$. Division by $J$ proves the statement. No form of $R$ was used beyond the one-to-one consumption of the two species.

## From the mean depth to the location

A mean can hide a wide distribution, but here it also limits how much oxide forms far from the interface. Define

$$f=\frac{\Delta_{Si}}{\Delta_O+\Delta_{Si}}.$$

The distance $s=X-z$ from the buried interface is never negative, and its mean is $fX$. Let a share $q$ of the reaction lie at distances of at least $\delta X$. This share alone contributes at least $q\,\delta X$ to the mean, so $q\,\delta X\le fX$ and

$$q\le\frac{f}{\delta}.$$

A small $f$ therefore forces most reaction to lie near the interface.

Take $X=1000$ angstrom and $P_{Si}/P_O=0.01$, with fast reaction at both boundaries so that the drops equal the permeabilities. Then $f=0.01/1.01=0.0099$, and the mean depth is $1000/1.01=990$ angstrom. At most $0.0099/0.1=9.9\%$ of the reaction can lie more than 100 angstrom from the interface.

To see the distribution itself, let $R=\kappa uv$, with strength $K=\kappa PX^2$. The two diffusion equations were solved numerically by collocation:

| $K$ | Mean depth (angstrom) | Spread (angstrom) | Share beyond 100 angstrom from interface |
|---|---|---|---|
| 0 | 990 | 99 | 1.0% |
| 30 | 990 | 76 | 2.1% |
| 1000 | 990 | 42 | 4.4% |

The spread is the standard deviation of reaction depth. Stronger reaction inside the film leaves the mean unchanged and narrows the distribution. Over the range of $K$ in the table, the share beyond 100 angstrom grows, though it stays below the bound: a few reactions at the distant surface are replaced by more reactions at moderate distances. For much larger $K$ this share must fall again, because the reaction then gathers in a thin layer about 10 angstrom from the interface.

Two other ratios complete the picture. For equal permeabilities the mean depth is 500 angstrom. At $K=0$ this is an average over two separate growth sites, half the oxide forming at each boundary, with a spread of 500 angstrom. At $K=1000$ the spread is 138 angstrom, so the oxide forms around the middle. For $P_{Si}/P_O=100$ the mean depth is 10 angstrom, which is growth led by silicon. The transport equations permit this case, so evidence from the real material has to exclude it.

In the limit of very fast internal reaction, the species meet at a plane of depth $a$. Equal arrival rates require $P_O/a=P_{Si}/(X-a)$, hence $a/X=P_O/(P_O+P_{Si})$. This agrees with the general result.

Since $J=P/X$ also holds with internal reaction when the boundary reactions are fast, films A and B keep their common thickness curve. At 1000 angstrom their mean reaction depths are 800 and 200 angstrom.

## A slow interface reaction

Slow reaction at the interface changes the growth rate, but it need not change the growth site. Let silicon be immobile, so that $v=0$ and $R=0$. Describe the interface reaction by a length $\ell$, defined by $u(X)=\ell J$. Since the flux through the film is $J=[P_O-u(X)]/X$,

$$JX=P_O-\ell J\quad\Rightarrow\quad J=\frac{P_O}{X+\ell}.$$

Setting $n\,dX/dt=J$ and integrating gives

$$X^2-X_0^2+2\ell(X-X_0)=\frac{2P_Ot}{n}.$$

For $X\ll\ell$ growth is linear in time; for $X\gg\ell$ it is parabolic. In both regimes $\Delta_{Si}=0$, and all oxide forms at the buried interface.

If both species move and the boundary reactions are slow, the drops must be used in place of the permeabilities. For example, let $P_O=0.7P$, $P_{Si}=0.3P$ and $K=30$, with $u(X)=-0.5X\,u'(X)$ and $v(0)=0.2X\,v'(0)$. The numerical solution has $\Delta_O=0.596P$ and $\Delta_{Si}=0.291P$. The mean depth is $0.596/(0.596+0.291)=0.67$ of the thickness, not the 0.70 that the permeabilities would suggest.

## What labelled oxygen can decide

An experiment can grow oxide in ordinary oxygen and then continue in oxygen enriched in a different isotope. Suppose that 100 angstrom are added to a 1000 angstrom film, and that oxygen stays where it first reacts. Growth at the interface puts the labelled layer at depths from 1000 to 1100 angstrom, centred at 1050. Growth at the surface puts it between 0 and 100 angstrom, centred at 50. If 20% forms at the surface and 80% at the interface, the two layers have centres at 10 and 1060 angstrom, and the mean label depth is

$$0.2\times10+0.8\times1060=850\ \text{angstrom}.$$

In such experiments on dry oxidation, most of the labelled oxygen is found near the buried interface, with a smaller part near the outer surface. This observation, which the transport model does not supply, selects the oxidant-led case.

The smaller surface part does not by itself prove that silicon moved, because oxygen can swap places with oxygen of the network. Let a labelled atom carried by O$_2$ swap at rate $k$, and define the swap length $\lambda=\sqrt{D_O/k}$. Early in the labelled stage the network is still unlabelled, so label is lost from the moving population without return. Its concentration $L$ obeys

$$D_OL''=kL,\qquad L(0)=C,\qquad L(X)=0,$$

where $C$ here counts the oxygen atoms carried by dissolved O$_2$ at the surface, all taken as labelled. The solution is

$$L=C\,\frac{\sinh[(X-z)/\lambda]}{\sinh(X/\lambda)}.$$

The flux of label into the interface is $-D_OL'(X)=D_OC/[\lambda\sinh(X/\lambda)]$. Swapping replaces labelled by unlabelled oxygen without changing the total oxygen flux, $D_OC/X$. The labelled share of the oxygen that arrives is therefore

$$\frac{X/\lambda}{\sinh(X/\lambda)}.$$

For $X=1000$ angstrom it is 0.24, 0.85 and 0.98 for swap lengths of 300, 1000 and 3000 angstrom. These values hold at the start of the labelled stage and for a fast interface reaction, which is what $L(X)=0$ assumes. A slow interface reaction lowers them, because the molecules then spend longer in the film. For the shortest swap length, the network near the surface becomes largely labelled by the time 100 angstrom have grown, and label returning from it raises the share at the interface. In this model $L$ is largest at the surface, so the swapped label is also densest there, although all growth is at the interface. It is not confined to a thin surface layer, however: for the three swap lengths its mean depth is about a third of the film, and only about a fifth to a quarter of it lies in the top 100 angstrom. A uniform swap rate thus shows that label can appear away from the interface without any motion of silicon, but a narrow labelled layer at the surface together with abundant label at the interface would need swapping that is faster near the surface than in the bulk of the film. Abundant label at the interface early in the labelled stage, in contrast, shows that much of the oxygen crossed the film without swapping. Later this inference weakens, because label returning from the network also reaches the interface.

## Why silicon can lose the race

Silicon must leave a bonded site in the crystal, whereas O$_2$ can pass through open spaces of the oxide network as a molecule. A hopping model shows how large an energy difference is needed for this to settle the matter.

Let a species cross $M$ sites of energies $E_i$ over $M+1$ saddles of common energy $E$, measured from its supply state. With dilute occupations $p_i$ and attempt rate $\nu$, the net flux between neighbouring sites is

$$J=\nu\left[p_ie^{-(E-E_i)/T}-p_{i+1}e^{-(E-E_{i+1})/T}\right]=\nu e^{-E/T}(a_i-a_{i+1}),$$

where $a_i=p_ie^{E_i/T}$. In steady state $J$ is the same over each saddle. Summing over all saddles, with $a_0$ set by the supply and $a_{M+1}=0$ at the consuming boundary, gives

$$J=\frac{\nu a_0e^{-E/T}}{M+1}.$$

The site energies have dropped out. If silicon's saddle energy is higher than that of O$_2$ by $\Delta E$, then $P_{Si}/P_O=Ae^{-\Delta E/T}$, where $A$ collects the ratio of prefactors. With fast boundary reactions this ratio equals $f/(1-f)$, so

$$\Delta E=T\ln\frac{A(1-f)}{f}.$$

At 1300 K, $T=0.112$ eV. To hold $f$ at 0.01 with equal prefactors requires $0.112\ln99=0.51$ eV. If the prefactors favour silicon by a factor of $10^6$, the requirement rises to 2.06 eV. These are required gaps under stated assumptions, not calculated energies of real silica.

## The model beside real oxidation

The temperature of 1300 K lies within the usual range for dry oxidation. A thickness of 1000 angstrom is realistic for a thick dry oxide but far above that of a thin gate oxide. At this temperature and thickness the interface reaction is not fast: the usual linear-parabolic constants for dry oxidation give $\ell$ of roughly 600 to 1000 angstrom, comparable with $X$. The numbers given above for fast boundary reactions are therefore a limiting case. With $\ell=1000$ angstrom and no reaction inside the film, $\Delta_O$ is halved, so $f$ for $P_{Si}/P_O=0.01$ rises to about 0.02, the required energy gaps rise by $T\ln2=0.08$ eV, and the early labelled shares fall to 0.11, 0.74 and 0.96. The permeability ratios are chosen inputs; with fast boundary reactions, values of 1 and 100 conflict with the labelling evidence. Real films depart from the model most clearly when they are thin: below a few hundred angstrom, dry growth is faster than the linear-parabolic law predicts, so that law should not be used there for the rate. The growth site is a separate question, which the rate does not answer. For a sense of scale, if 10% of the growth in a 1000 angstrom film came from silicon reacting at the surface and the rest formed at the interface, the mean reaction depth would be 900 angstrom instead of 1000. For flat, dry oxidation in which labelling shows interface growth, a simulation should therefore insert the new volume at the buried interface. Curved surfaces, charged species and transport altered by stress need a model that includes them.
